# Why transient chromia helps aluminium form an external alumina scale

A nickel alloy can contain aluminium, whose oxide is far more stable than NiO, and still fail to protect itself with alumina. Oxygen dissolves in the metal, diffuses inward and meets the aluminium below the surface. If the alumina particles formed there are sparse, oxygen passes between them and the reaction front moves deeper. The aluminium is used up without making a barrier. In the model below, at 1373 K, an alloy with 4 at.% Al beneath NiO suffers this fate, because it would need about 6.0 at.%.

Chromium can change the outcome although chromia is not the final protective oxide. Where chromia controls the metal surface, the oxygen pressure there is much lower than under NiO, and less oxygen dissolves. This does not make alumina unstable. It slows the inward front, so that aluminium has time to diffuse to it and the precipitates become crowded enough to join. The help is conditional: chromia must absorb oxygen over enough of the surface, and the alloy must still supply the alumina layer as it grows.

## The pressure at the metal surface

The pressure that matters is not that of the furnace gas. It is the equilibrium oxygen pressure where oxide touches metal; the rest of the drop lies across the oxide. Let $p$ be this pressure divided by 1 bar, and $\Delta G^\circ$ the standard reaction energy per mole of $\mathrm{O_2}$. For

$$2\,\mathrm{Ni}+\mathrm{O_2}=2\,\mathrm{NiO},$$

with pure NiO and nickel activity close to one, equilibrium requires $\Delta G^\circ-RT\ln p=0$, so

$$p_{\rm NiO}=e^{\Delta G^\circ_{\rm Ni}/RT}.$$

For chromia the reaction is $\tfrac43\mathrm{Cr}+\mathrm{O_2}=\tfrac23\mathrm{Cr_2O_3}$. The chromium activity $a_{\rm Cr}$ now enters:

$$\Delta G^\circ_{\rm Cr}-RT\left(\tfrac43\ln a_{\rm Cr}+\ln p\right)=0,$$

$$p_{\rm Cr}=e^{\Delta G^\circ_{\rm Cr}/RT}a_{\rm Cr}^{-4/3}.$$

Chromium depletion therefore raises the pressure and weakens the effect.

Take the rough values $\Delta G^\circ_{\rm Ni}=-468+0.170T$ and $\Delta G^\circ_{\rm Cr}=-750+0.170T$, in kJ per mole of $\mathrm{O_2}$ with $T$ in kelvin, and $a_{\rm Cr}=0.1$. At 1373 K they give $p_{\rm NiO}=1.2\times10^{-9}$ and $p_{\rm Cr}=4.8\times10^{-19}$.

Alumina in equilibrium with the bulk alloy needs only about $7\times10^{-25}$ bar, for an assumed aluminium activity coefficient of $10^{-4}$. Alumina is thus still stable at the chromia pressure. The same ordering explains why the chromia is transient: where aluminium reaches it, aluminium can reduce it. Chromia can hold the surface pressure only while the metal beside it is depleted of aluminium.

## From pressure to dissolved oxygen

An oxygen molecule splits when it dissolves, so equilibrium equates the chemical potential of one dissolved atom to half that of a molecule. For dilute oxygen of atom fraction $N_O$, in metal of fixed composition,

$$\mu_O^\circ+RT\ln N_O=\tfrac12\left(\mu_{O_2}^\circ+RT\ln p\right).$$

Solving for $N_O$ gives Sieverts' law,

$$N_O=K\sqrt p,\qquad K=\exp\!\left[\frac{\tfrac12\mu_{O_2}^\circ-\mu_O^\circ}{RT}\right].$$

With $K$ held fixed, the two oxides compare as

$$\frac{N_{O,\rm Cr}}{N_{O,\rm NiO}}=\sqrt{\frac{4.8\times10^{-19}}{1.2\times10^{-9}}}=2.0\times10^{-5}.$$

A rough $N_O=5\times10^{-4}$ under NiO becomes $1.0\times10^{-8}$ under chromia. Chromium also changes $K$, a correction taken up below.

## How fast the precipitation front moves

Consider a flat, thick alloy with constant diffusivities $D_O$ and $D_{\rm Al}$. Oxygen and aluminium react at a sharp front at depth $X(t)$, where both dissolved concentrations are taken as zero. Let $c$ be the moles of aluminium deposited as oxide per mole of metal atoms, and $\nu=3/2$ the oxygen atoms per aluminium atom in alumina. Changes of volume are neglected.

When the zone behind the front holds far less oxygen in solution than in its precipitate, the front moves slowly compared with oxygen diffusion. The oxygen profile is then nearly steady, hence linear:

$$N_O(x)=N_s\left(1-\frac{x}{X}\right),$$

where $N_s$ is the surface value. The inward flux is $D_ON_s/(V_mX)$, with $V_m$ the molar volume of the metal. An advance $dX$ consumes $\nu c\,dX/V_m$ moles of oxygen per unit area. Equating supply and consumption, and cancelling $V_m$,

$$\nu c\frac{dX}{dt}=\frac{D_ON_s}{X}.$$

Multiplying by $X$ and integrating from $X=0$, with $c$ constant, gives

$$X^2=\frac{2D_ON_st}{\nu c}.$$

It is convenient to measure depth against the aluminium diffusion length by writing $X=2u\sqrt{D_{\rm Al}t}$. Then $4u^2D_{\rm Al}=2D_ON_s/(\nu c)$, or

$$u^2=\frac{N_sD_O}{2\nu cD_{\rm Al}}.\tag{1}$$

Small $u$ means a front that is slow compared with aluminium diffusion.

## How much aluminium reaches the front

Ahead of the front, aluminium obeys $\partial N/\partial t=D_{\rm Al}\,\partial^2N/\partial x^2$, with $N=0$ at $X$ and $N=N_0$ far away. Let $\eta=x/(2\sqrt{D_{\rm Al}t})$. Then

$$\frac{\partial N}{\partial t}=-\frac{\eta}{2t}\frac{dN}{d\eta},\qquad
\frac{\partial^2N}{\partial x^2}=\frac{1}{4D_{\rm Al}t}\frac{d^2N}{d\eta^2},$$

so the diffusion equation becomes $N''+2\eta N'=0$. One integration gives $N'=Ae^{-\eta^2}$. The second starts from $N(u)=0$, and the far value fixes $A$:

$$N_0=A\int_u^\infty e^{-s^2}ds=\frac{\sqrt\pi}{2}A\,\mathrm{erfc}\,u.$$

The gradient at the front is therefore

$$\left.\frac{\partial N}{\partial x}\right|_X=\frac{Ae^{-u^2}}{2\sqrt{D_{\rm Al}t}}=\frac{N_0e^{-u^2}}{\sqrt{\pi D_{\rm Al}t}\;\mathrm{erfc}\,u}.$$

Aluminium diffuses towards the surface, down this gradient. Since none remains dissolved at the front, everything that arrives is deposited:

$$c\frac{dX}{dt}=D_{\rm Al}\left.\frac{\partial N}{\partial x}\right|_X.$$

Insert $dX/dt=u\sqrt{D_{\rm Al}/t}$ and cancel $\sqrt{D_{\rm Al}/t}$:

$$N_0=cF(u),\qquad F(u)=\sqrt\pi\,u\,e^{u^2}\mathrm{erfc}\,u.\tag{2}$$

The ratio $c/N_0=1/F$ is the enrichment of aluminium in the precipitation zone. To see how it varies, put $t=u+s$ in $\mathrm{erfc}\,u=(2/\sqrt\pi)\int_u^\infty e^{-t^2}dt$:

$$e^{u^2}\mathrm{erfc}\,u=\frac{2}{\sqrt\pi}\int_0^\infty e^{-s^2-2us}ds.\tag{3}$$

The substitution $v=2us$ then gives

$$F(u)=\int_0^\infty e^{-v-v^2/(4u^2)}dv.$$

This rises steadily from zero at small $u$ to one at large $u$. A slow front collects much aluminium; a very fast one oxidizes it in place, without enrichment.

It remains to show that less oxygen gives a slower front when $N_0$ is held fixed, since $c$ also appears in (1). Dividing (1) by (2) to eliminate $c$ yields

$$\frac{N_sD_O}{\nu N_0D_{\rm Al}}=\frac{2u^2}{F(u)}=\frac{2u}{\sqrt\pi\,e^{u^2}\mathrm{erfc}\,u}.$$

Equation (3) shows that the denominator falls as $u$ rises, so the right side increases with $u$. Lower $N_s$ thus means lower $u$, lower $F$ and larger $c$. Less oxygen makes the internal precipitate shallower but denser. The trend ends when the particles block the oxygen, and $c$ can never exceed its value for solid alumina.

A direct numerical solution of the diffusion and reaction problem shows this. With $D_O/D_{\rm Al}=50$, $N_0=0.087$ and $N_s=0.0024$, the deposit was $c=0.159$ and the front depth $1.00\sqrt{D_{\rm Al}t}$. Halving $N_s$ alone gave $c=0.223$ and a depth of $0.60\sqrt{D_{\rm Al}t}$. When the computed $c$ was put into (1) and (2), the predicted $N_0$ differed from the imposed one by at most 0.1%.

## The aluminium content needed for blocking

A unit of metal with volume $V_m$ receives oxide of volume $cV_{\rm ox}$, where $V_{\rm ox}$ is the oxide volume per mole of aluminium. Assume that particles join into a barrier when their volume fraction reaches $g^*$. The required deposit is

$$c^*=g^*\frac{V_m}{V_{\rm ox}}.$$

The critical aluminium content $N^*$ follows from (1) and (2) with $c=c^*$. When $u\ll1$, $F\simeq\sqrt\pi\,u$, and

$$N^*\simeq c^*\sqrt\pi\sqrt{\frac{N_sD_O}{2\nu c^*D_{\rm Al}}}
=\sqrt{\frac{\pi g^*V_mN_sD_O}{2\nu V_{\rm ox}D_{\rm Al}}}.$$

This is Wagner's criterion. Since $N_s\propto p^{1/2}$, it gives $N^*\propto p^{1/4}$. One square root comes from the splitting of oxygen molecules, the other from the competition between the two diffusion fluxes.

For the example take $g^*=0.3$, $V_m=7$ and $V_{\rm ox}=12.8\ \mathrm{cm^3/mol}$, $D_O=3\times10^{-8}$ and $D_{\rm Al}=4\times10^{-10}\ \mathrm{cm^2/s}$. Then $c^*=0.3\times7/12.8=0.164$. Under NiO,

$$u^2=\frac{(5\times10^{-4})(3\times10^{-8})}{2(1.5)(0.164)(4\times10^{-10})}=0.076,\qquad u=0.276.$$

The small-$u$ formula gives 8.0 at.%, while (2) gives 6.0 at.%. The simpler formula is a third too high because this front is not very slow.

Under complete chromia control, $u$ is multiplied by $\sqrt{2.0\times10^{-5}}=0.0045$, which brings it to 0.00124. The small-$u$ form now suffices:

$$N^*\simeq0.164\times1.77\times0.00124\simeq3.6\times10^{-4},$$

or 0.036 at.%. This is a formal value, because the sharp front itself fails at such low oxygen, as shown below. The blocking criterion has almost ceased to restrict the alloy, and other conditions must take over.

The fourth-root law also has an upper limit. With $c^*$ fixed, $u\propto p^{1/4}$, so the local exponent is

$$\frac{d\ln N^*}{d\ln p}=\frac14\frac{d\ln F}{d\ln u}.$$

The factor $u$ in $F$ contributes one to the last derivative, and the decreasing factor $e^{u^2}\mathrm{erfc}\,u$ makes it smaller. The exponent is 0.18 at the NiO pressure and 0.25 at the chromia pressure. At very large $u$, $N^*$ tends to $c^*$, here 16 at.%: without enrichment, the alloy must already hold all the aluminium the barrier needs.

## Chromia need not cover the whole surface

Early chromia may leave gaps where NiO still sets the pressure. Let the gaps occupy an area fraction $f$ in a repeating pattern, and let the front be flat. In the steady oxygen field,

$$\frac{\partial^2N_O}{\partial x^2}+\frac{\partial^2N_O}{\partial y^2}+\frac{\partial^2N_O}{\partial z^2}=0,$$

with $x$ the depth. Average over one repeat in $y$ and $z$. The lateral terms integrate to differences of slopes at equivalent edges, which vanish. Hence $d^2\bar N_O/dx^2=0$, and the mean flux is that of a uniform surface with

$$\bar N_s=fN_{O,\rm NiO}+(1-f)N_{O,\rm Cr}.$$

For 4 at.% Al, equation (2) requires $F=0.04/0.164=0.244$, which corresponds to $\bar N_s=1.76\times10^{-4}$. The chromia term is negligible, so

$$f_{\max}\simeq\frac{1.76\times10^{-4}}{5\times10^{-4}}=0.35.$$

In this model, chromia over about 65% of the surface is enough to bring 4 at.% Al to the blocking condition. This leaves out chromium dissolved beneath the gaps. At the oxygen content set by NiO, chromia would form inside the metal unless the chromium activity were below about $10^{-8}$. The gap limit therefore describes metal whose chromium has already been oxidized there; until then, that reaction takes up oxygen as well.

This average assumes a flat front, which at the largest gap fraction holds only once the zone is about as deep as the gap spacing. For stripes with $f=0.35$ and a front one stripe period deep, the calculated peak flux at the front was 3.8% above its mean. With the front only half a period deep, the excess is already 46%. At blocking density under NiO, the zone is 2.7 µm deep after 600 s. At the allowed mean oxygen this becomes $2.7\sqrt{0.35}\simeq1.6$ µm. At shallower depths the deposit is uneven. With blocking ignored, at half a period it is about 0.23 under the gaps and only 0.11 under the chromia, against $c^*=0.164$. At the very start the front is far from flat: it stays at the surface under the chromia, where aluminium collects well beyond $c^*$, while under the gaps the deposit is sparse, about 0.09, and passes $c^*$ only at a depth between 0.1 and 0.2 of a period. Alumina closing directly under the chromia in this stage would change the surface condition that the average assumes, so $f_{\max}$ describes the later, flat stage only. A smaller gap fraction allows a wider spacing relative to the depth of the zone, but the zone itself is then shallower.

Chromia must also act as an oxygen sink. Oxygen entering a gap spreads sideways, and chromia at its own equilibrium pressure takes it up by oxidizing more chromium. A cover that merely prevents entry does much less, unless the zone is shallow compared with the gap spacing. For the same stripes and depth, the flux at the front was 0.35 of the uncovered value with absorbing patches, but 0.83 with inert ones (0.82 on the finite grid of the program). The absorbing value assumes that chromium keeps up. The uptake is concentrated at the patch edges, and for a 1.6 µm period over 600 s it calls for about as much chromium as diffusion can deliver, taking a rough $D_{\rm Cr}=10^{-10}\ \mathrm{cm^2/s}$ and 10 to 20 at.% Cr; finer patterns demand more. Where chromium runs short, the flux lies between the two values.

The inert case can be read as an added diffusion length $\delta$. Setting $X/(X+\delta)=0.83$ at $X=L$, where $L$ is the stripe period, gives $\delta\simeq0.2L$. Well below the surface the lateral variation has died out, so $\delta$ is set by the pattern and no longer by $X$. At $X=10L$ the flux would be about $10/10.2=0.98$ of the uncovered value. For closely spaced gaps the benefit thus comes mainly from the low pressure that chromia maintains, and little from shading the metal.

## The supply of aluminium

Once a continuous alumina layer has formed, it must be fed. Let its thickness be $\sqrt{2kt}$. Per unit area it needs $\sqrt{2kt}/V_{\rm ox}$ moles of aluminium. The greatest diffusive supply to a fixed surface occurs when the aluminium content there is zero. This is the earlier profile with $u=0$, whose surface gradient is $N_0/\sqrt{\pi D_{\rm Al}t}$. The amount delivered by time $t$ is

$$\frac{D_{\rm Al}N_0}{V_m}\int_0^t\frac{dt'}{\sqrt{\pi D_{\rm Al}t'}}
=\frac{2N_0}{V_m}\sqrt{\frac{D_{\rm Al}t}{\pi}}.$$

Requiring this to be at least $\sqrt{2kt}/V_{\rm ox}$ gives

$$N_0\ge\frac{V_m}{V_{\rm ox}}\sqrt{\frac{\pi k}{2D_{\rm Al}}}.$$

Time cancels because supply and growth both follow a square root. For a rough $k=3\times10^{-14}\ \mathrm{cm^2/s}$ the floor is 0.59 at.%; for growth with ten times this $k$, it is 1.9 at.%. At a given $k$, dissolved oxygen does not enter. Complete chromia control therefore cannot make 0.036 at.% Al sufficient. The alloy with 4 at.% passes both supply estimates. They assume, however, that the metal is undepleted when the layer starts to grow. Internal oxidation has already drained aluminium from the metal below the front, so the early supply is smaller and the layer is underfed at first. Starting from the drained profile at 4 at.% Al, the total delivered lags the total required for about 0.07 of the time the zone took to form if growth is slow, and for about that whole time if $k$ is ten times larger; the rate of supply catches up sooner, at about 0.02 and 0.2 of that time. The estimates apply best when the layer has grown for much longer than the precipitation zone took to form.

## How far the numbers can be trusted

Two approximations can be sized directly. Solving the moving-front equations without assuming a steady oxygen profile changes the NiO threshold by only 0.02% of its value. The neglected solubility of alumina is harmless under NiO but not under full chromia, where oxygen is scarce. A sharp front requires $\nu D_{\rm Al}N_{\rm Al}\ll D_ON_O$ in most of the zone behind it, so that dissolved aluminium carries little compared with oxygen. For a constant activity coefficient, the aluminium in equilibrium with alumina varies as $p^{-3/4}$. At the chromia pressure it is

$$N_{\rm Al}=0.04\left(\frac{6.6\times10^{-25}}{4.8\times10^{-19}}\right)^{3/4}\simeq1.6\times10^{-6}.$$

This is tiny, but at the surface $\nu D_{\rm Al}N_{\rm Al}/(D_ON_O)$ is about 3, whatever the bulk aluminium content. Much of the aluminium would then reach the surface instead of stopping at an internal front. This is a second reason not to read the 0.036 at.% threshold as an alloy limit.

Chromium attracts dissolved oxygen and can raise $K$. A tenfold increase under complete chromia would raise the formal sharp-front threshold from 0.036 to 0.11 at.%, close to the factor $\sqrt{10}$ expected at small $u$. To cancel the fall in oxygen altogether, $K$ would have to rise by $5\times10^4$. Under partial coverage, a higher $K$ reduces the gaps that can be tolerated. If $K$ doubled in the metal under the gaps, the allowed gap fraction would halve, to about 0.18.

The parameters stand for the regime of nickel-chromium-aluminium alloys near 1100 °C and are rough. Alumina-forming alloys of this family typically contain of the order of 10 at.% Al, far above the full-chromia threshold and above the supply floors. The assumption most plainly broken in practice is that chromia controls the whole surface from the start. NiO and internal oxides form first, and moving from no gaps to 35% gaps already raises the model's requirement from 0.036 to 4 at.%. Fast oxygen paths along particle boundaries would raise it further. Obstruction of oxygen by the particles works the other way: with $D_O$ reduced to 0.6 of its value, the NiO threshold falls from 6.0 to about 5.0 at.%. Under NiO, $N^*$ varies locally as $N_s^{0.37}$, twice the pressure exponent, and $D_O$ enters in the same way, so doubling $D_O$ raises the threshold by about 27%. Halving the equally rough $D_{\rm Al}$ does the same, giving 7.7 at.%; it also halves the allowed gap fraction to 0.18 and raises the supply floors by $\sqrt2$.

Timing also affects how the barrier forms. If chromia takes control early, the precipitation zone is still thin and the alumina can close near the surface. If it does so late, sparse particles already occupy the outer metal, but they need not force the barrier deeper. Once the oxygen supply falls, more aluminium arrives from below than the oxygen can consume. The excess diffuses outward between the particles, as long as they leave paths through the metal, and new alumina can form among them or nearer the surface. Nucleation, alloy recession and the oxidation of chromium inside the metal are outside this model. So is nickel spinel, $\mathrm{NiAl_2O_4}$, which can replace alumina in the outer part of the zone beneath NiO. Spinel takes more oxygen and fills more volume per aluminium atom. If all the internal oxide were spinel, with $\nu=2$ and $19.6\ \mathrm{cm^3}$ per mole of aluminium, the same formulas would put the NiO threshold at 4.1 at.% instead of 6.0. The model's thresholds show how the mechanism works and how strong it can be; they are not composition limits for design. The full set of values is in the numerical output.

## Computed results

```
Temperature: 1373 K
Ni oxide energy: -468 + 0.170 T kJ/mol O2
Cr oxide energy: -750 + 0.170 T kJ/mol O2
Al oxide energy: -1120 + 0.215 T kJ/mol O2
O diffusivity: 3e-08 cm2/s
Al diffusivity: 4e-10 cm2/s
Bulk Al: 4 at.%
Cr activity: 0.1
Al activity coefficient: 0.0001
Metal molar volume: 7 cm3/mol
Oxide volume per mole Al: 12.8 cm3/mol
Blocking oxide volume fraction: 0.3
Deposited Al at blocking c: 0.1641
NiO interface pressure: 1.19e-09 bar
Chromia interface pressure: 4.792e-19 bar
Alumina pressure at bulk Al: 6.589e-25 bar
Sieverts slope from minimization: 0.4999
Dissolved O at NiO: 0.0005 atom fraction
Dissolved O at chromia: 1.003e-08 atom fraction
O ratio chromia/NiO: 2.007e-05
Front parameter u at NiO: 0.276
Critical Al at NiO: 6.031 at.%
Wagner small-u Al at NiO: 8.027 at.%
Critical Al at full chromia: 0.03591 at.%
Local pressure exponent at NiO: 0.1845
Local pressure exponent at chromia: 0.2497
Allowed mean dissolved O: 0.0001765 atom fraction
Largest gap fraction for bulk Al: 0.3529
Simulation deposit, reference O: 0.1594
Simulation deposit, half O: 0.2232
Simulation front, reference O: 0.9996 model length
Simulation front, half O: 0.5981 model length
Largest threshold test error: 0.09746 %
Stripe gap fraction on grid: 0.35
Relative O flux, gettering patches: 0.35
Relative O flux, blocking patches: 0.8238
Gettering front flux peak/mean: 1.038
Zone depth at NiO after 600 s: 2.704 um
Finite-speed threshold change: -0.02497 %
Residual Al/bulk, NiO, 4 at.% Al: 1.142e-10
Residual Al/bulk, chromia, 4 at.% Al: 0.00127
Residual Al/bulk at chromia threshold: 0.1415
Critical Al, chromia with 10K: 0.1132 at.%
K increase cancelling chromia O cut: 4.983e+04
O ratio chromia/NiO at 1273 K: 7.606e-06
Slow alumina growth constant: 3e-14 cm2/s
Al supply floor, slow growth: 0.5936 at.%
Fast alumina growth constant: 3e-13 cm2/s
Al supply floor, fast growth: 1.877 at.%
```
